# Surface Areal Strain Above a Buried Dilatation Centre

## 1. A special case: no surface at all

Take an unbounded isotropic elastic solid with a point source of expansion at the origin. By symmetry the displacement is radial. Outside the source it is

$$\mathbf u=A\,\frac{\mathbf R}{R^3},$$

where $A$ is a strength with the dimension of volume. Positive $A$ pushes material outwards.

Look at the plane a distance $d$ above the source, and let $r$ be the lateral distance in that plane, so that $R^2=r^2+d^2$. The in-plane displacement is $u_r=Ar/R^3$. A circle of radius $r$ drawn on the plane gains the area

$$2\pi r\,u_r=2\pi A\,\frac{r^2}{(r^2+d^2)^{3/2}} .$$

This gain is zero at $r=0$ and falls as $1/r$ far away, so it has a maximum between. Inside the maximum, each further ring adds area and is stretched. Outside it, each further ring takes area away and is compressed. With $s=r^2$, the maximum is where

$$\frac{d}{ds}\frac{s}{(s+d^2)^{3/2}}=\frac{(s+d^2)-\tfrac32 s}{(s+d^2)^{5/2}}=\frac{d^2-\tfrac12 s}{(s+d^2)^{5/2}}=0,$$

that is, $s=2d^2$, or $r=\sqrt2\,d$.

In a crystal growth problem the plane is a free surface, and there is no material above it. The free surface changes the displacement. The question is whether it also moves the sign change.

## 2. The statement and its conventions

The solid fills $z>0$, so $z$ points into the material. The surface $z=0$ is flat and free of traction. The source lies at $(0,0,d)$. The solid is homogeneous, isotropic and linear, with shear modulus $\mu$, bulk modulus $K$ and Poisson ratio $\nu$. Tensile strain is positive. The areal strain of the surface is

$$e(r)=e_{rr}+e_{\phi\phi}=\frac{du_r}{dr}+\frac{u_r}{r}=\frac1r\frac{d(r u_r)}{dr}.$$

The result to be derived is

$$\boxed{\,e(r)=4(1-\nu)A\,\frac{2d^2-r^2}{(r^2+d^2)^{5/2}}\,}$$

It changes sign once, at $r=\sqrt2\,d$, for any $A\neq0$ and any admissible $\nu$.

## 3. How strong is the source?

Let a sphere of radius $a$ and bulk modulus $K_i$ sit in an unbounded matrix. If it were free, it would be larger than its hole by the linear misfit $\varepsilon_0$. Inside, $u=cr$, and the stress comes from the strain measured from the sphere's own free state:

$$\sigma_{rr}=3K_i(c-\varepsilon_0).$$

Outside, $u=A/r^2$. The radial strain is $-2A/r^3$ and each hoop strain is $A/r^3$. Their sum is zero, so only the shear modulus enters: $\sigma_{rr}=2\mu e_{rr}=-4\mu A/r^3$.

Continuity of displacement at $r=a$ gives $c=A/a^3$. Continuity of radial stress then gives

$$3K_i\left(\frac{A}{a^3}-\varepsilon_0\right)=-\frac{4\mu A}{a^3}
\quad\Rightarrow\quad
A=\frac{3K_i}{3K_i+4\mu}\,\varepsilon_0a^3 .$$

If the sphere has the matrix's elastic constants, use $3K=2\mu(1+\nu)/(1-2\nu)$. Then

$$3K+4\mu=\frac{2\mu[(1+\nu)+2(1-2\nu)]}{1-2\nu}=\frac{6\mu(1-\nu)}{1-2\nu},$$

so the fraction is $(1+\nu)/[3(1-\nu)]$. With $a^3=3V/4\pi$,

$$A=\frac{(1+\nu)\,\varepsilon_0V}{4\pi(1-\nu)} .$$

For equal elastic constants, an inclusion of another shape can be filled with small elements of this kind and their fields added. Seen from a distance large compared with its size, it acts as one point source with the total volume $V$.

## 4. Adding the free surface

**The field to be corrected.** Define

$$\varphi=\frac1{\sqrt{r^2+(z-d)^2}},\qquad H=\frac1{\sqrt{r^2+(z+d)^2}} .$$

The first is centred on the source, the second on its mirror image outside the material. Both are harmonic away from their centres. The full-space field is $-A\nabla\varphi$. At $z=0$ the two functions are equal, their first $z$ derivatives are opposite, and their second $z$ derivatives are equal:

$$\varphi=H,\qquad \varphi_z=-H_z,\qquad \varphi_{zz}=H_{zz}.$$

Subscripts on $\varphi$ and $H$ denote derivatives.

**A trial correction.** It must be regular in $z>0$, so build it from $H$:

$$\mathbf u'=\alpha\nabla H+\beta z\nabla H_z+\gamma\,\hat{\mathbf z}H_z .$$

Equilibrium without body force requires

$$\nabla^2\mathbf u'+\frac{1}{1-2\nu}\nabla(\nabla\!\cdot\mathbf u')=0 .$$

The $\alpha$ term has zero Laplacian and zero divergence. For a harmonic function $g$, $\nabla^2(zg)=2g_z$, so the $\beta$ term has Laplacian $2\beta\nabla H_{zz}$. Its divergence is $\beta H_{zz}$, because $\nabla^2H_z=0$. The $\gamma$ term has zero Laplacian and divergence $\gamma H_{zz}$. Hence

$$2\beta+\frac{\beta+\gamma}{1-2\nu}=0\quad\Rightarrow\quad \gamma=-(3-4\nu)\beta,\qquad \beta+\gamma=-2(1-2\nu)\beta .$$

**No shear traction.** At $z=0$, $\sigma_{xz}/\mu=\partial_zu_x+\partial_xu_z$. The source field gives $-2A\varphi_{xz}=+2AH_{xz}$. The correction gives $(2\alpha+\beta+\gamma)H_{xz}$. The sum vanishes if

$$2A+2\alpha-2(1-2\nu)\beta=0\quad\Rightarrow\quad \alpha=(1-2\nu)\beta-A .$$

The $y$ direction gives the same condition.

**No normal traction.** Here

$$\frac{\sigma_{zz}}{\mu}=2\partial_zu_z+\frac{2\nu}{1-2\nu}\nabla\!\cdot\mathbf u .$$

The source field has zero divergence and gives $-2AH_{zz}$. For the correction, $\partial_zu'_z=(\alpha+\beta+\gamma)H_{zz}$ at $z=0$, and the divergence is $(\beta+\gamma)H_{zz}$. The coefficients of $H_{zz}$ add to

$$-2A+2\alpha-4(1-2\nu)\beta-4\nu\beta=-2A+2\alpha-4(1-\nu)\beta=0 ,$$

so $\alpha=A+2(1-\nu)\beta$. Equating the two expressions for $\alpha$,

$$(1-2\nu)\beta-A=A+(2-2\nu)\beta\quad\Rightarrow\quad\beta=-2A .$$

It follows that

$$\alpha=-(3-4\nu)A,\qquad \gamma=2(3-4\nu)A .$$

The field found is the only decaying one: the difference of two such solutions would have no source and no surface traction, hence no elastic energy and no strain.

## 5. The surface displacement and strain

At $z=0$ the $\beta$ term vanishes. The in-plane displacement is

$$u_x=-AH_x+\alpha H_x=-4(1-\nu)AH_x,\qquad H_x=-\frac{x}{(r^2+d^2)^{3/2}},$$

and therefore

$$u_r=4(1-\nu)A\,\frac{r}{(r^2+d^2)^{3/2}} .$$

For the normal component, the source part is $-A\varphi_z=+AH_z$, so

$$u_z=(A+\alpha+\gamma)H_z=4(1-\nu)AH_z=-4(1-\nu)A\frac{d}{(r^2+d^2)^{3/2}} .$$

The minus sign means that the surface bulges out of the solid when $A>0$.

Both components are $4(1-\nu)$ times the full-space values of Section 1. The free surface changes the amplitude but not the shape, which is why the sign change stays where it was. Write $B=4(1-\nu)A$. Then

$$e=\frac Br\frac{d}{dr}\frac{r^2}{(r^2+d^2)^{3/2}}
=B\,\frac{2(r^2+d^2)-3r^2}{(r^2+d^2)^{5/2}}
=B\,\frac{2d^2-r^2}{(r^2+d^2)^{5/2}} ,$$

which is the stated result. For an inclusion with the matrix's constants, $B=(1+\nu)\varepsilon_0V/\pi$.

## 6. Reading the profile

**Near and far.** Directly above the source, $e(0)=2B/d^3$. For $r\gg d$, $e\simeq-B/r^3$.

**Strongest compression.** With $s=r^2$, setting the derivative of $(2d^2-s)(s+d^2)^{-5/2}$ to zero gives

$$-(s+d^2)-\tfrac52(2d^2-s)=0\quad\Rightarrow\quad s=4d^2 .$$

Thus, for $A>0$, the strongest compression is at $r=2d$, where $e(2d)/e(0)=-5^{-5/2}\approx-0.018$. It is weak, but it covers a large area.

**Balance of area.** The integral of $e$ over a disc of radius $r$ is $2\pi r u_r$, which tends to $2\pi B/r$ and then to zero. The stretched disc and the compressed region outside it therefore cancel in total.

**The zero is not a strain-free circle.** The separate strains are

$$e_{\phi\phi}=\frac{u_r}{r}=\frac{B}{(r^2+d^2)^{3/2}},\qquad
e_{rr}=\frac{du_r}{dr}=B\,\frac{d^2-2r^2}{(r^2+d^2)^{5/2}} .$$

The hoop strain never changes sign. The radial strain does so at $d/\sqrt2$. At $r=\sqrt2\,d$ the two are equal and opposite, so the surface is sheared there at constant area.

**A second case: a buried wire.** Let a long wire along $y$ be made of point sources, with strength $B'$ per unit length in place of $B$. Put $q^2=x^2+d^2$ and write $2d^2-x^2-y^2=3d^2-(q^2+y^2)$. The substitution $y=q\tan\theta$ gives

$$\int_{-\infty}^{\infty}\!\frac{dy}{(q^2+y^2)^{5/2}}=\frac{4}{3q^4},\qquad
\int_{-\infty}^{\infty}\!\frac{dy}{(q^2+y^2)^{3/2}}=\frac{2}{q^2},$$

and so

$$e_{\rm wire}=B'\left(\frac{4d^2}{q^4}-\frac{2}{q^2}\right)=2B'\,\frac{d^2-x^2}{(x^2+d^2)^2} .$$

The sign now changes at $|x|=d$. The factor $\sqrt2$ belongs to a compact source.

## 7. What a growing film feels

Let a thin film, coherent with the surface, carry an equal biaxial misfit strain $\varepsilon_f$. It is taken to be much thinner than $d$ and too thin to deform the substrate appreciably. The buried source adds the in-plane strains $e_1$ and $e_2$.

For a cubic (001) film with in-plane strains $\epsilon_1,\epsilon_2$ along the cube axes, the normal stress vanishes when $\epsilon_3=-(C_{12}/C_{11})(\epsilon_1+\epsilon_2)$. Inserting this leaves the energy density

$$w=\tfrac12C_{11}(\epsilon_1^2+\epsilon_2^2)+C_{12}\epsilon_1\epsilon_2-\frac{C_{12}^2}{2C_{11}}(\epsilon_1+\epsilon_2)^2 .$$

At $\epsilon_1=\epsilon_2=\varepsilon_f$, both derivatives equal $M\varepsilon_f$, with

$$M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}} .$$

An in-plane shear strain makes no first-order contribution, by symmetry. Hence

$$\delta w=M\varepsilon_f(e_1+e_2)=M\varepsilon_f\,e .$$

This is why the areal strain is the useful quantity. A compressed film has $\varepsilon_f<0$, so its energy is lowered where $e>0$: above a buried inclusion that is itself too large for its hole.

## 8. Example: an InAs dot in GaAs(001)

**Inputs.** The lattice parameters and elastic constants are rough typical values, listed in the numerical output. The dot is a pyramid of base 16 nm and height 4 nm, with its centroid at $d=20$ nm. For the isotropic model, Voigt averages of the GaAs constants give $\nu=0.234$. Then

$$\varepsilon_0=\frac{0.606}{0.565}-1=0.0726,\qquad V=\frac{16^2\times4}{3}=341\ \text{nm}^3,$$

$$A=\frac{1.234\times0.0726\times341}{4\pi\times0.766}=3.174\ \text{nm}^3,\qquad B=4\times0.766\times3.174=9.73\ \text{nm}^3 .$$

**Strain.** Above the dot,

$$e(0)=\frac{2\times9.73}{20^3}=2.43\times10^{-3}.$$

The profile is:

| $r$ (nm) | $e$ ($10^{-3}$) |
|---:|---:|
| 0 | 2.43 |
| 10 | 1.22 |
| 20 | 0.215 |
| 30 | −0.016 |
| 40 | −0.044 |
| 60 | −0.027 |

The sign changes at $\sqrt2\times20=28.3$ nm. There the hoop strain is still $0.23\times10^{-3}$, balanced by an equal radial compression.

**Energy.** For an InAs film, $\varepsilon_f=0.565/0.606-1=-0.0677$ and $M=79.2$ GPa. One formula unit occupies $0.0556\ \text{nm}^3$. Above the dot its energy changes by

$$79.2\times10^9\times(-0.0677)\times2.43\times10^{-3}\times0.0556\times10^{-27}\ \text{J}
\approx-7.2\times10^{-22}\ \text{J}\approx-4.5\ \text{meV}.$$

Keeping the term quadratic in $e$ changes this by about 1%. A larger correction comes from the reference lattice: measured from the film's own lattice, the added strain is $(1+\varepsilon_f)e$, which reduces the bias by 7%, to about −4.2 meV. Nonlinear elasticity is left out here. At a film strain of 7% it can change the bias by 10% or more, so only the rough size of the result is meaningful. The estimates below keep the simpler first-order value. At a rough growth temperature of 770 K, $k_BT=66$ meV, so a single unit is hardly biased. The bias adds up over a cluster: about 15 units, all strained as the film is and all close to the axis, gain $k_BT$ together.

## 9. How far the real case departs

Each change below is made alone, with the other settings of the example held fixed.

**Elastic anisotropy.** GaAs is far from isotropic: $2C_{44}/(C_{11}-C_{12})=1.82$ with the constants used. The surface strain of a point source in a cubic half-space can be computed without images. By reciprocity, it follows from the dilatation that surface forces produce at the source, and that dilatation can be built from decaying plane waves. As a test, this method was applied to nearly isotropic solids with $\nu=0.15$ and $0.35$, with $C_{44}$ raised by one part in $10^5$. It returned the zero at $\sqrt2\,d$ to within $10^{-3}d$.

With the GaAs constants, the strain above the dot drops to $1.18\times10^{-3}$, about half the isotropic value. The zero moves to 24.2 nm along [100] and 27.1 nm along [110], which is 14% and 4% inside $\sqrt2\,d$. One zero was found along each direction out to $8d$. The isotropic model thus places the sign change fairly well but overstates the strain directly above the dot by a factor of two. The shape of the profile changes too. For a point source in cubic GaAs the strain is not largest on the axis: it rises to between $1.5$ and $1.6\times10^{-3}$ near $r=9$ nm, and it exceeds the isotropic value from about 8 nm out to about 21 nm along [100] and 26 nm along [110]. The energy bias above the dot shrinks in proportion, to about −2.2 meV per unit, and the cluster that gains $k_BT$ grows to about 30 units.

**Size of the dot.** Adding point sources over the pyramid, in the isotropic model, lowers the central strain by 14%, to $2.09\times10^{-3}$. The zero moves outwards by 3–4%, to about 29 nm.

**Softer dot.** InAs has a smaller bulk modulus than GaAs. For a sphere, the fraction in Section 3 then lowers $A$ by 13%. In the point-source limit this rescales the whole profile and leaves the zero in place. A soft flat dot behaves differently, because it acts as a source that is stronger along $z$ than in the plane. Take a spheroid with the dot's volume and its height-to-width ratio of 1:4, and Voigt averages for InAs with $C_{44}=40$ GPa. Its equivalent misfit in the matrix is $1.12\,\varepsilon_0$ along $z$ and $0.76\,\varepsilon_0$ in the plane. In the isotropic point-source model the central strain then rises by 19%, and the zero moves in to 24.1 nm, 15% inside $\sqrt2\,d$.

**Neighbouring dots.** In a square array with 60 nm spacing, the compressive tails of the other dots overlap. At the point above any one dot they add up to $-0.31\times10^{-3}$. That is small beside the central $2.43\times10^{-3}$, but larger than the $0.215\times10^{-3}$ that a single dot gives at 20 nm. The zero towards a nearest neighbour therefore moves in to 18.2 nm, 36% inside $\sqrt2\,d$. Of the four changes, this one moves the zero most.

**The model beside real stacks.** Dots of roughly this size, tens of nanometres apart, are typical of InAs growth on GaAs. The GaAs above the apex is 17 nm thick here, and stacked dots are known to line up vertically across spacers of about ten nanometres. The positive $e$ around the axis favours growth over the buried dot. With the cubic constants, however, the point-source model puts the most favourable place on a ring of radius about 9 nm, not on the axis itself; the ring is about 3% higher along ⟨110⟩ than along ⟨100⟩. Adding point sources over the pyramid, with base edges along ⟨100⟩, flattens this profile: the strain is $1.36\times10^{-3}$ on the axis and about $1.45\times10^{-3}$ on a ring of radius about 7 nm. These figures take the dot to be as stiff as GaAs. If the equivalent misfit of the soft 1:4 spheroid is instead computed with cubic constants for both InAs ($C_{44}=40$ GPa) and GaAs, it is $1.25\,\varepsilon_0$ along $z$ and about $0.71\,\varepsilon_0$ in the plane. Spread over the pyramid, it makes the strain largest on the axis, at $1.81\times10^{-3}$, falling by less than 4% out to 6 nm. This depends on keeping the anisotropy of the dot: with Voigt-averaged InAs in cubic GaAs the axis value is $1.25\times10^{-3}$ and the strain is about 5% higher near 6 nm. In all these cases the favoured region is a broad patch above the dot. The model does not prove that strain energy alone decides the alignment, because surface diffusion, alloying, surface steps and the relaxation of the new islands are left out.

For InAs dots in GaAs, the length $\sqrt2\,d$ is a fair estimate of the stretched region's radius when the dot is small compared with $d$, its neighbours are about $10d$ away or more, and an error of some 20% is acceptable. At a spacing of $10d$ the neighbours move the zero by only 3%. The anisotropy of GaAs and the flat shape of a softer dot both pull the zero inwards. Together, with cubic constants for both dot and matrix, they move it for a point source by 21% along [100] and 15% along [110]. In an array with a spacing of $3d$, as here, the neighbours must be summed.

## Numbers as computed

```
GaAs, InAs lattice parameters: 0.565, 0.606 nm
GaAs C11, C12, C44: 120, 54, 60 GPa
InAs C11, C12: 83, 45 GPa
Pyramid base, height: 16, 4 nm
Centroid depth d: 20 nm
Voigt bulk modulus: 76.0 GPa
Voigt shear modulus: 49.2 GPa
Poisson ratio: 0.2338
Linear misfit eps0: 0.0726
Dot volume: 341.3 nm^3
Source strength A: 3.174 nm^3
Prefactor 4(1-nu)A: 9.727 nm^3
Areal strain at r = 0 nm: 2.4319 1e-3
Areal strain at r = 10 nm: 1.2181 1e-3
Areal strain at r = 20 nm: 0.2149 1e-3
Areal strain at r = 30 nm: -0.0160 1e-3
Areal strain at r = 40 nm: -0.0435 1e-3
Areal strain at r = 60 nm: -0.0269 1e-3
Sign change of areal strain: 28.28 nm
Sign change over depth: 1.4142
Sign change of e_rr alone: 14.14 nm
Hoop strain at areal zero: 0.2340 1e-3
Strain at 2d over strain at centre: -0.01789
Film misfit strain: -0.0677
InAs biaxial modulus M: 79.2 GPa
InAs formula-unit volume: 0.0556 nm^3
Energy bias above dot, first order: -4.525 meV per InAs
Energy bias above dot, full quadratic: -4.485 meV per InAs
Growth temperature: 770 K
kT at growth: 66.4 meV
NEGLECTED EFFECTS
Zener ratio of GaAs: 1.818
Cubic GaAs, strain at centre: 1.1805 1e-3
Cubic GaAs, zeros along [100] to 8d: 24.23 nm
Cubic GaAs, zeros along [110] to 8d: 27.08 nm
Finite pyramid, strain at centre: 2.0868 1e-3
Finite pyramid, zero along [100]: 29.23 nm
Finite pyramid, zero along [110]: 29.30 nm
Square dot array, spacing: 60 nm
Dot array, strain above a dot: 2.1213 1e-3
Dot array, zero towards neighbour: 18.19 nm
Softer InAs sphere, strength factor: 0.8716
```
